# Ion Ranges from Diffusion of Directions: Biersack's Equations and Their Limits

**Q:** An implanted ion makes a great many collisions, each with its own deflection and energy loss. How can equations in the energy alone say where it stops on average, and how widely the stopping points scatter?

**A:** They can if the target has no preferred direction and no boundary. Take an amorphous, infinite medium with $N$ atoms of mass $M_2$ per volume, and an ion of mass $M_1$ and energy $E$ starting along the unit vector $\mathbf u$. The statistics of its total displacement $\mathbf X$ then depend on $E$ alone. I want three of them: the mean projected range $R=\langle\mathbf u\cdot\mathbf X\rangle$, the variance $A$ of $\mathbf u\cdot\mathbf X$, and the variance $B$ along one transverse axis. The total lateral variance is $2B$.

Let $S=S_n+S_e$ be the nuclear plus electronic stopping cross section. I assume that energy is a fixed function of path length $s$, $dE/ds=-NS(E)$, and that only nuclear collisions deflect. The algebra is in atomic units.

**Q:** You still need the deflections. Why should they be known once the stopping power is?

**A:** Because elastic kinematics ties the deflection angle $\psi$ to the energy transfer $T$. The recoil momentum is the difference of the ion momenta before and after, so

$$2M_2T=2M_1E+2M_1(E-T)-4M_1\sqrt{E(E-T)}\,\cos\psi .$$

With $t=T/E$ and $\mu=M_2/M_1$ this gives

$$\cos\psi=\frac{1-(1+\mu)t/2}{\sqrt{1-t}} .$$

Inserting $(1-t)^{-1/2}=1+t/2+3t^2/8+\dots$ and collecting powers,

$$1-\cos\psi=\frac{\mu t}{2}+\frac{(2\mu-1)t^2}{8}+\dots$$

For soft collisions I keep the first term. Since $\int T\,d\sigma=S_n$,

$$N\int(1-\cos\psi)\,d\sigma\simeq\frac{N\mu S_n}{2E}.$$

**Q:** That is an average of one cosine. Where does diffusion on the sphere come in?

**A:** The ion's direction is a point on the unit sphere, and many small kicks of random azimuth make it diffuse:

$$\frac{\partial f}{\partial s}=D\,\nabla^2 f,\qquad \nabla^2P_l=-l(l+1)P_l .$$

Multiplying by $P_l(\cos\theta)$, with $\theta$ measured from $\mathbf u$, and integrating by parts gives $d\langle P_l\rangle/ds=-l(l+1)D\langle P_l\rangle$. For real collisions the azimuthal average replaces $P_l(\cos\theta)$ by $P_l(\cos\psi)P_l(\cos\theta)$, so the decay rate is $N\int[1-P_l(\cos\psi)]d\sigma$. Matching $l=1$ fixes $2D=N\mu S_n/(2E)$.

For $l=2$ the matching is only approximate, as the exact identity shows:

$$1-P_2(\cos\psi)=3(1-\cos\psi)-\tfrac32(1-\cos\psi)^2 .$$

Diffusion keeps the first term, hence a rate $6D$, three times that of $l=1$. The dropped term is negative, so the true ratio is below three.

Per unit energy the $l=1$ rate is

$$\nu(E)=\frac{2D}{NS}=\frac{\mu S_n}{2ES}.$$

In this diffusion model, an ion slowed from $E$ to $E'$ has $\langle\cos\theta\rangle=\exp(-\int_{E'}^{E}\nu\,dE'')$, and $\langle P_2\rangle$ is the cube of this.

**Q:** Knowing how direction is forgotten does not yet give a range.

**A:** Split off the first path element: $\mathbf X=\mathbf u\,ds+\mathbf X'$. The remaining displacement belongs to an ion of energy $E-NS\,ds$ and direction $\mathbf u'$. Its mean is $R(E-NS\,ds)\,\mathbf u'$, and $\langle\mathbf u\cdot\mathbf u'\rangle=1-2D\,ds$. Hence

$$R(E)=ds+(1-2D\,ds)\,[R(E)-NS\,R'(E)\,ds].$$

The terms of first order in $ds$ give $NS\,R'=1-2DR$, or

$$\frac{dR}{dE}=\frac1{NS}-\nu R .$$

With an integrating factor and $R(0)=0$,

$$R(E)=\int_0^E\frac{dE'}{NS(E')}\exp\!\Big(-\int_{E'}^{E}\nu\,dE''\Big).$$

This is the path length weighted by the remaining memory of the initial direction.

**Q:** The spreads are quadratic in $\mathbf X$. Does the same trick close, or does it bring in ever more unknowns?

**A:** It closes with two second moments, $G=\langle X^2\rangle$ and $Q=\langle X^2P_2\rangle=\tfrac12\langle3(\mathbf u\cdot\mathbf X)^2-X^2\rangle$. To first order in $ds$,

$$X^2=X'^2+2\,ds\,\mathbf u\cdot\mathbf X',\qquad(\mathbf u\cdot\mathbf X)^2=(\mathbf u\cdot\mathbf X')^2+2\,ds\,\mathbf u\cdot\mathbf X'.$$

Turning the ion does not change $X'^2$, so $G$ has no decay term. The source of $Q$ is $\tfrac12(3\cdot2-2)R=2R$. Because $\mathbf X'$ is distributed symmetrically about $\mathbf u'$, its $P_2$ moment about $\mathbf u$ is reduced by $\langle P_2(\mathbf u\cdot\mathbf u')\rangle=1-6D\,ds$. Therefore

$$G'=\frac{2R}{NS},\qquad Q'=\frac{2R}{NS}-3\nu Q .$$

**Q:** And the longitudinal and lateral spreads themselves?

**A:** The definition of $Q$ gives $\langle(\mathbf u\cdot\mathbf X)^2\rangle=(G+2Q)/3$. Half of the remainder of $G$ belongs to each transverse axis, so

$$A=\frac{G+2Q}3-R^2,\qquad B=\frac{G-Q}3,\qquad Q=R^2+A-B .$$

Differentiate. In $B'$ the sources cancel and $B'=\nu Q$. For $A$,

$$A'=\frac{2R}{NS}-2\nu Q-2R\Big(\frac1{NS}-\nu R\Big)=2\nu(R^2-Q)=2\nu(B-A).$$

Together with the range equation these form a set of coupled equations of the kind introduced by Biersack:

$$\begin{aligned}
R'&=\frac1{NS}-\nu R,\\
A'&=2\nu(B-A),\\
B'&=\nu(R^2+A-B),
\end{aligned}$$

with $R=A=B=0$ at $E=0$. As a check, $(R^2+A+2B)'=2R/(NS)$, which is the equation for $G$.

**Q:** Why does $R^2$ feed the lateral spread but not the longitudinal one?

**A:** Turning a displacement of length $R$ by a small angle moves its end sideways by an amount of first order in the angle, but shortens its projection in second order. Deflection therefore creates lateral variance first and then shares it with the longitudinal direction.

The equations also keep $A$ below $B$ once it is below: at a point where $A=B$ one would have $(B-A)'=\nu R^2>0$, so $B-A$ cannot fall to zero as $E$ grows.

**Q:** Show me a case where this can be solved by hand.

**A:** Let nuclear stopping act alone, with $d\sigma\propto E^{-m}T^{-1-m}dT$ for $0<T<\gamma E$, where $\gamma=4\mu/(1+\mu)^2$ is the largest fractional transfer. Take $m=1/2$, which makes $S$ constant. Then $\nu=\mu/(2E)$, and with $L=E/(NS)$ the solutions are $R=rL$, $A=aL^2$, $B=bL^2$:

$$r=1-\tfrac\mu2r,\qquad 2a=\mu(b-a),\qquad 2b=\tfrac\mu2(r^2+a-b).$$

The first two give $r=2/(2+\mu)$ and $a=\mu b/(2+\mu)$. Inserting them in the third,

$$b=\frac{2\mu}{(2+\mu)(4+3\mu)},\qquad a=\frac{2\mu^2}{(2+\mu)^2(4+3\mu)} .$$

For a light ion, $\mu\to\infty$, both variances tend to $2/(3\mu)$ while $r^2\simeq4/\mu^2$ is much smaller: the cloud is nearly isotropic. For a heavy ion, $\mu\to0$, $b\simeq\mu/4$ and $a\simeq\mu^2/8$.

**Q:** I do not believe the heavy-ion limit. An ion that hardly turns still loses energy in random portions, so its range must fluctuate.

**A:** The objection is right, and the cause is the fixed energy–path relation. Without it, the first path element gives the full collision equation

$$N\!\int\! d\sigma\,[f_l(E)-P_l(\cos\psi)f_l(E-T)]+NS_ef_l'=h_l ,$$

with $f_1=R$, $h_1=1$, and $f_0=G$, $f_2=Q$, $h_0=h_2=2R$. Electronic loss is still continuous here.

Neglect deflection for the moment, write $W=\int T^2d\sigma$, and expand to second order in $T$. For $R$ and for $\langle(\mathbf u\cdot\mathbf X)^2\rangle=A+R^2$,

$$NSR'-\tfrac{NW}2R''=1,$$
$$NS(A'+2RR')-\tfrac{NW}2(A''+2R'^2+2RR'')=2R .$$

Subtract $2R$ times the first line from the second:

$$A'=\frac WS R'^2+\frac W{2S}A'' .$$

Since $A$ is itself of first order in $W$, the last term is of higher order. For heavy ions the leading correction is thus to add $(W/S)R'^2$ to $2\nu(B-A)$. For lighter ones, deflection brings further corrections of the same order in $T$.

For the power law,

$$\frac W{ES_n}=\gamma\,\frac{1-m}{2-m},$$

which is $\gamma/3$ at $m=1/2$. As $\mu\to0$, $R'=1/(NS)$ and $A'=\gamma E/[3(NS)^2]$, so $A/R^2=\gamma/6$. The full collision equation at $\mu=0.001$ gives $A/(\gamma R^2)=0.1668$, against $1/6$.

**Q:** Does that repair heavy ions completely?

**A:** No, the lateral variance is also wrong. For small $\mu$, $t$ reaches $\gamma\simeq4\mu$, so $\mu t/2$ and $-t^2/8$ are of the same order. Physically, a heavy ion that hits a light atom head-on goes straight ahead: the hardest collision does not deflect it at all. Keeping the second term replaces $\mu$ in $\nu$ by

$$\mu+(2\mu-1)\frac W{4ES_n}\;\to\;\mu\Big(1-\frac{1-m}{2-m}\Big)=\frac\mu{2-m}\qquad(\mu\to0).$$

To leading order $B'=\nu R^2$, so the soft-collision rate makes $B$ too large by the factor $2-m$. At $\mu=0.001$ the computed factors are 1.500 for $m=1/2$ and 1.666 for $m=1/3$.

**Q:** Then why not use the second-order rate everywhere?

**A:** Because away from the heavy-ion limit it can make matters worse. At $m=1/2$ and $\mu=1$ the full equation gives $r=0.737$, the coupled equations 0.667, and the second-order rate 0.649. What is missing is a correlation: a collision that turns the ion strongly also takes much of its energy, so less range is left to be misdirected.

Since $R\propto E$ here, the full equation contains

$$1-(1-t)\cos\psi=\Big(1+\frac\mu2\Big)t-\frac{1+2\mu}8t^2+\dots$$

The $t^2$ coefficient is the sum of $(2\mu-1)/8$ from the angle and $-\mu/2$ from the correlation, and the sum is negative. Dividing by $t$ and averaging with weight $T\,d\sigma$, for which $\langle t\rangle=\gamma/3$,

$$r\simeq\Big[1+\frac\mu2-\frac{(1+2\mu)\gamma}{24}\Big]^{-1}.$$

For $\mu=10$, $\gamma=0.3306$, this is $1/(6-0.289)=0.175$. The full value is 0.176 and the coupled equations give 0.167.

**Q:** So for which ions may I trust the basic equations?

**A:** In this model, with nuclear stopping alone, for very light ones. At $m=1/2$, in units of $E/(NS_n)$:

| $\mu$ | Equation | $R$ | $\sqrt A$ | $\sqrt B$ |
|---|---|---|---|---|
| 0.1 | full | 0.968 | 0.236 | 0.127 |
| 0.1 | coupled | 0.952 | 0.032 | 0.149 |
| 1 | full | 0.737 | 0.387 | 0.309 |
| 1 | coupled | 0.667 | 0.178 | 0.309 |
| 100 | full | 0.0197 | 0.0806 | 0.0806 |
| 100 | coupled | 0.0196 | 0.0795 | 0.0803 |

At $\mu=0.1$ the straggling term raises $\sqrt A$ from 0.032 to 0.221, most of the way to 0.236. At $\mu=1$ it gives 0.291, still well below 0.387. Equal masses are thus a poor case for the longitudinal spread even with that term.

The agreement at $\mu=100$ does not mean that diffusion has become exact. A light ion's collisions are soft in energy but not in angle: as $\mu\to\infty$, $1-\cos\psi\simeq\mu t/2=2t/\gamma$ runs up to 2. With $\langle t\rangle=\gamma/3$ the ratio of the $l=2$ to the $l=1$ rate tends to $3-\tfrac32\cdot\tfrac23=2$, not 3. The error does little harm here only because $\nu E=\mu/2$ is large, so that $Q/G$ is of order $1/\mu$. If electronic stopping brings $\nu E$ down to order one, $Q$ is no longer small and the error in the spreads remains, however light the ion.

**Q:** Now put in electronic stopping and give me lengths.

**A:** Take a model light ion with $\mu=10$, $NS_n=5$ eV/Å with the $m=1/2$ law, and $NS_e=0.04\sqrt{E/\mathrm{eV}}$ eV/Å. At $10^5$ eV the electronic part is 12.65 eV/Å, so

$$\nu=\frac{10\times5}{2\times10^5\times17.65}=1.42\times10^{-5}\ \mathrm{eV}^{-1}.$$

Integrating the coupled equations upward from near zero energy gives, in Å:

| $E$ (eV) | $R$ | $\sqrt A$ | $\sqrt B$ |
|---|---|---|---|
| 10000 | 298 | 281 | 321 |
| 30000 | 834 | 693 | 812 |
| 100000 | 2468 | 1706 | 2090 |

The last row is 4663, 3224 and 3949 bohr. With the fixed energy loss assumed here, the path length at $10^5$ eV is 7929 Å, so the mean projected range is 31 % of it.

The relative spread $\sqrt A/R$ falls from 0.94 at $10^4$ eV to 0.69 at $10^5$ eV. With the constant nuclear stopping of this model alone it would not depend on energy, because $R$ and $\sqrt A$ would both scale as $L$. Here $\nu E=\mu S_n/(2S)$ drops from $50/18=2.8$ to 1.4 as electronic loss, which does not deflect, takes a larger share.

**Q:** How do I know that the equations were solved correctly, and how do I know that they describe the collisions? Those are different questions.

**A:** For the first, a random walk of directions on the sphere, with the same slowing down, gives 2457, 1717 and 2089 Å at $10^5$ eV. It was tested to agree within five standard errors plus 0.3 %, the comparison for the spreads being made on the variances. Solving separately for $G$ and $Q$ reproduces 2468, 1706 and 2090 Å.

For the second, the full collision equation gives 2546, 2016 and 2003 Å. Relative to these, the coupled equations are 3 % low in $R$, 15 % low in $\sqrt A$ and 4 % high in $\sqrt B$. The full result even has $A$ slightly above $B$, an order the coupled equations do not produce here.

**Q:** Is the 15 % the missing energy straggling again?

**A:** Mostly not. The straggling term raises $\sqrt A$ by only 15 Å, to 1721 Å. An intermediate calculation keeps continuous slowing down but uses the true angular rates for $l=1$ and $l=2$. It gives 2373, 1939 and 1953 Å, so 233 of the 310 Å missing from $\sqrt A$ appear at this step.

The true $l=2$ rate is 2.03 times the $l=1$ rate, not three times. In units of $NS_n/E$, the $l=1$ rate is about $5+\tfrac{19}8\times0.110\simeq5.3$, which makes the $l=2$ rate about 11, where diffusion has 15. A slower decay leaves a larger $Q$ for given $R$, and $Q$ enters $A$ with $+2/3$ and $B$ with $-1/3$. This accounts for the directions in which the two spreads move. The faster $l=1$ rate lowers $R$ and with it the sources of $G$ and $Q$. This lowers $B$ further, while in $A$ it works against the gain from subtracting a smaller $R^2$, so its effect there is the lesser one.

The good value of $R$ is partly a cancellation. True angular rates lower it by 95 Å, and admitting fluctuating energy losses, correlated with deflection, raises it by 173 Å.

**Q:** What would still separate the full result from a real implanted profile?

**A:** The stopping powers are model functions, and the $m=1/2$ law is kept at every energy, whereas the nuclear stopping of a real ion falls at high energy. That fall alone can also change the relative spread with energy. Electronic straggling, crystal channelling and the target surface are absent, so a path may pass behind the starting plane and return, or even end there, where a real ion would have left the target. Nor do a mean and two variances fix the shape of the profile: any departure from a Gaussian, symmetric or not, needs higher moments. The numerical output also lists the mass ratio 10 for nuclear stopping alone, and the effect of adding first the straggling term and then the second-order rate.

## Computed results

```
mass ratio mu = 10, gamma = 0.3306
nuclear stopping power = 5 eV/angstrom
electronic = 0.04 sqrt(E/eV) eV/angstrom
electronic at 100 keV = 12.649 eV/angstrom
nu at 1e5 eV = 1.4165e-05 1/eV
Columns: R, sqrt(A), sqrt(B) in angstrom
E = 10000 eV, coupled equations: 298.1, 281.2, 321.4
E = 10000 eV, with straggling term: 298.1, 283.5, 322.6
E = 30000 eV, coupled equations: 833.6, 692.5, 812.4
E = 30000 eV, with straggling term: 833.6, 698.3, 815.2
E = 100000 eV, coupled equations: 2467.6, 1706.3, 2089.8
E = 100000 eV, with straggling term: 2467.6, 1721.4, 2096.1
At 1e5 eV, same columns:
random walk on sphere: 2456.5, 1716.9, 2088.8
separate moment equations: 2467.6, 1706.3, 2089.8
continuous slowing, true angular rates: 2373.0, 1939.3, 1953.0
full collision equation: 2545.7, 2016.3, 2003.3
coupled minus full, percent: -3.1, -15.4, 4.3
with straggling minus full, percent: -3.1, -14.6, 4.6
range from integral = 2467.6 angstrom
total path length = 7928.6 angstrom
R / path length = 0.3112
main results in bohr: 4663.0, 3224.4, 3949.1
direction memory at E = 36788 eV:
  mean cosine: formula 0.1850, walk 0.1800
  mean P2: formula 0.0063, walk 0.0052
l=2 to l=1 relaxation, true collisions = 2.0297
Power law m=1/2; R, sqrt(A), sqrt(B) in units of E/(N Sn)
mu = 0.1, full: 0.9677, 0.2356, 0.1268
mu = 0.1, coupled: 0.9524, 0.0325, 0.1488
mu = 0.1, with straggling: 0.9524, 0.2207, 0.1527
mu = 0.1, straggling and second-order rate: 0.9625, 0.2232, 0.1366
mu = 1, full: 0.7374, 0.3871, 0.3093
mu = 1, coupled: 0.6667, 0.1782, 0.3086
mu = 1, with straggling: 0.6667, 0.2910, 0.3253
mu = 1, straggling and second-order rate: 0.6486, 0.2885, 0.3277
mu = 10, full: 0.1756, 0.2279, 0.2270
mu = 10, coupled: 0.1667, 0.2021, 0.2214
mu = 10, with straggling: 0.1667, 0.2037, 0.2224
mu = 10, straggling and second-order rate: 0.1597, 0.2007, 0.2183
mu = 100, full: 0.0197, 0.0806, 0.0806
mu = 100, coupled: 0.0196, 0.0795, 0.0803
mu = 100, with straggling: 0.0196, 0.0795, 0.0803
mu = 100, straggling and second-order rate: 0.0195, 0.0793, 0.0801
A/(gamma R^2) at mu = 0.001, full = 0.16680
B coupled / B full at mu = 0.001, m = 0.5000: 1.4996
B coupled / B full at mu = 0.001, m = 0.3333: 1.6664
```
